# Porter-Thomas statistics of thermally broadened Coulomb-blockade peaks

Atomic units are used in the algebra, $e=\hbar=m_e=1$, so that the conductance quantum per spin, $e^2/h$, equals $1/2\pi$. The symbol $T$ stands for Boltzmann's constant times the temperature and is an energy. A quantum dot is joined to a left and a right lead by tunnel barriers, each of which passes one channel. An electron in a given orbital of the dot escapes to the left at rate $\Gamma_L$ and to the right at rate $\Gamma_R$; since $\hbar=1$, these are also energies, and the full width of the level is $\Gamma=\Gamma_L+\Gamma_R$. Let $\Delta$ be the mean spacing of orbital levels and $E_C$ the energy cost of adding a further electron by charging. The regime considered is

$$\Gamma\ll T\ll \Delta,\;E_C .$$

The first inequality makes the peak thermally broadened and justifies rate equations. The second leaves one orbital and two neighbouring charge states to carry the current. The height of the peak is then controlled by the combination

$$\alpha=\frac{\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R},$$

and the question is how $\alpha$ is distributed from one level to the next.

Take first an orbital that can accept one electron in any of $d$ degenerate states: $d=1$ without spin degeneracy, $d=2$ for a spin pair whose double occupation is forbidden by charging. Let $p_0$ be the probability that the orbital is empty and $p$ the probability of each singly occupied state, so that $p_0+dp=1$. With $f_L$ and $f_R$ the Fermi functions of the leads at the level energy, define the weighted occupation

$$F=\frac{\Gamma_Lf_L+\Gamma_Rf_R}{\Gamma}.$$

Each occupied state is filled at rate $\Gamma F$ and emptied at rate $\Gamma(1-F)$. In the steady state $p(1-F)=p_0F$, and normalization gives

$$p_0=\frac{1-F}{1+(d-1)F},\qquad p=\frac{F}{1+(d-1)F}.$$

The particle current entering from the left is the filling rate minus the return rate, summed over the $d$ states:

$$I=d\,\Gamma_L\left[f_Lp_0-(1-f_L)p\right]
=\frac{d\,\Gamma_L(f_L-F)}{1+(d-1)F}.$$

The terms $f_LF$ have cancelled. Because $f_L-F=\Gamma_R(f_L-f_R)/\Gamma$,

$$I=\frac{d\,\alpha\,(f_L-f_R)}{1+(d-1)F}.$$

For a small difference $V$ between the chemical potentials, $f_L-f_R=Vf(1-f)/T$, while $F$ may be replaced by the equilibrium value $f=1/(1+e^u)$. Here $u=(\varepsilon-\mu)/T$ measures the level energy from the chemical potential. Two substitutions, $f(1-f)=e^u/(1+e^u)^2$ and $1+(d-1)f=(e^u+d)/(1+e^u)$, give

$$G=\frac{d\,\alpha}{T}\,\frac{e^u}{(1+e^u)(e^u+d)}
=\frac{d\,\alpha}{T}\,\frac{1}{1+d+e^u+d\,e^{-u}} .$$

The denominator is smallest when $e^u=d\,e^{-u}$, that is $e^u=\sqrt d$, where it equals $1+d+2\sqrt d=(1+\sqrt d)^2$. Hence

$$G_{\rm peak}=C_d\,\frac{\alpha}{T},\qquad C_d=\frac{d}{(1+\sqrt d)^2}.$$

The factor is $C_1=1/4$ and $C_2\simeq0.343$. For a spin pair the maximum occurs when the level lies $\tfrac12T\ln2$ above the chemical potential. Adding the second electron of the pair is the same problem for holes: the doubly occupied state plays the part of the empty one, $f$ becomes $1-f$, and $u$ changes sign. The shift is reversed and the height is unchanged. A numerical steady-state solution of the rate equations, maximized over the level position, gives 0.25, 0.34315 and 0.34315 for these three cases. Spin therefore alters a constant prefactor, but not the statistics of heights measured in units of their mean.

For $d=1$ the same height follows from coherent transmission through a Breit-Wigner resonance. With the resonance at the chemical potential and $\epsilon$ the energy measured from it,

$$G=\frac1{2\pi}\int d\epsilon\left(-\frac{\partial f}{\partial\epsilon}\right)
\frac{\Gamma_L\Gamma_R}{\epsilon^2+\Gamma^2/4}
=\alpha\int d\epsilon\left(-\frac{\partial f}{\partial\epsilon}\right)
\frac{\Gamma/2\pi}{\epsilon^2+\Gamma^2/4}.$$

The last fraction has unit area. When $\Gamma/T\to0$ it acts as a delta function and selects $-\partial f/\partial\epsilon=1/4T$ at $\epsilon=0$, so $G=\alpha/4T$. Whether an electron crosses coherently or in two separate steps makes no difference to the height in this limit.

The statistics enter through the widths. A width is proportional to the squared overlap of the dot orbital $\psi$ with the channel function of the lead at the barrier. With time-reversal symmetry and negligible spin-orbit coupling, $\psi$ and the channel functions can be chosen real, and so

$$\Gamma_L=x^2,\qquad \Gamma_R=y^2,$$

with real amplitudes $x$ and $y$. For a chaotic dot the random-matrix hypothesis is adopted: $\psi$ is distributed like an eigenvector of a large real symmetric matrix from the Gaussian orthogonal ensemble (GOE). This is an assumption about the dot and is not derived here.

The probability law of that ensemble is unchanged by any orthogonal change of basis. Its normalized eigenvectors are therefore uniformly distributed on the unit sphere in $N$ dimensions. Such a vector can be built from independent standard Gaussian numbers $h_1,\dots,h_N$ as $\psi_j=h_j/|h|$. Since $|h|^2/N\to1$ for large $N$, the scaled components $\sqrt N\psi_j$ tend to the $h_j$ themselves. If the two leads couple to orthogonal directions in this space, $x$ and $y$ become independent Gaussians of zero mean. Their variances are the mean widths $g_L=\langle\Gamma_L\rangle$ and $g_R=\langle\Gamma_R\rangle$, set by the barriers and taken as constant over the levels compared.

Let the leads be equal, $g_L=g_R=g$. The quantity to study is the signed square root of $\alpha$,

$$z=\frac{xy}{\sqrt{x^2+y^2}},\qquad z^2=\frac{x^2y^2}{x^2+y^2}=\alpha .$$

The joint density of $x$ and $y$ is proportional to $e^{-(x^2+y^2)/2g}$ and depends on the distance from the origin alone. In polar coordinates, $x=r\cos\theta$ and $y=r\sin\theta$, the angle is thus uniform on the circle and independent of $r$. Then

$$z=r\cos\theta\sin\theta=\frac r2\sin2\theta .$$

Doubling a uniform angle wraps the circle twice and leaves the angle, taken modulo $2\pi$, uniform. So $\tfrac r2\sin2\theta$ has the same distribution as $\tfrac r2\sin\theta=y/2$. It follows that $z$ is Gaussian with zero mean and variance

$$a=\frac g4 .$$

The density of $\alpha=z^2$ follows by a change of variable. Both $z=\sqrt\alpha$ and $z=-\sqrt\alpha$ contribute, each with $|dz/d\alpha|=1/(2\sqrt\alpha)$:

$$P(\alpha)=2\cdot\frac{e^{-\alpha/2a}}{\sqrt{2\pi a}}\cdot\frac1{2\sqrt\alpha}
=\frac{1}{\sqrt{2\pi a\,\alpha}}\;e^{-\alpha/2a}.$$

This is the Porter-Thomas law with mean $\langle\alpha\rangle=\langle z^2\rangle=a$. The Gaussian fourth moment gives $\langle\alpha^2\rangle=3a^2$, so the variance is $2a^2$ and the standard deviation exceeds the mean. The probability of a peak lower than $c$ times the mean is

$$\Pr(\alpha<ca)=\Pr(|z|<\sqrt{ca})=\operatorname{erf}\sqrt{c/2}.$$

A node of the orbital near either lead suffices to suppress the peak. The density diverges at small $\alpha$ because the real amplitude $z$ has a finite density at zero, and squaring it squeezes the values near $z=0$ into a much narrower range of $\alpha$. The mean $g/4$ is half of $g/2$, the value of $\alpha$ when both widths equal their mean: the smaller width limits the current, and independent fluctuations usually make the two unequal.

The polar argument used only the rotational symmetry of the pair $(x,y)$. Two equally scaled components of a vector uniform on a sphere have this symmetry for every $N\ge2$, so at finite $N$, too, $\alpha$ has the distribution of $\Gamma_L/4$. What needs large $N$ is the Gaussian form of that distribution. In three dimensions a component of a random unit vector is uniform between $-1$ and $1$, and $\sqrt\alpha$ must then be uniform between 0 and $1/2$, far from Gaussian. Sampled $3\times3$ GOE matrices agree, with a largest difference of 0.005 between the cumulative distributions.

For 4000 matrices of size 40, the sampled mean of $\alpha/g$ is 0.251, and the largest difference from the Porter-Thomas cumulative distribution is 0.024. The scale of sampling noise is $1/\sqrt{4000}\simeq0.016$, and the finite matrix size adds a correction of its own. The sample does not separate these two contributions.

Equal leads make the proof short, but the Porter-Thomas form does not depend on them. For independent amplitudes with standard deviations $s_L=\sqrt{g_L}$ and $s_R=\sqrt{g_R}$, start from

$$\frac1\alpha=\frac1{x^2}+\frac1{y^2}$$

and compute, for $q>0$,

$$\left\langle e^{-q/x^2}\right\rangle=\frac1{\sqrt{2\pi}\,s_L}\int_{-\infty}^{\infty}dx\;
\exp\left(-\frac{x^2}{2s_L^2}-\frac q{x^2}\right).$$

With $A=1/(\sqrt2\,s_L)$ and $B=\sqrt q$, the exponent is minus

$$A^2x^2+\frac{B^2}{x^2}=\left(Ax-\frac Bx\right)^2+2AB,\qquad 2AB=\frac{\sqrt{2q}}{s_L}.$$

Put $w=Ax-B/x$. As $x$ runs over the positive axis, $w$ rises from $-\infty$ to $\infty$, and it does so again on the negative axis. Each $w$ thus has two preimages $x_\pm$, the roots of $Ax^2-wx-B=0$. Their sum is $w/A$, so $dx_++dx_-=dw/A$, and the remaining integral is

$$\int_{-\infty}^{\infty}dx\;e^{-(Ax-B/x)^2}=\frac1A\int_{-\infty}^{\infty}dw\;e^{-w^2}=\frac{\sqrt\pi}A=\sqrt{2\pi}\,s_L .$$

The prefactor cancels, leaving $\langle e^{-q/x^2}\rangle=e^{-\sqrt{2q}/s_L}$. Independence lets the averages for $x$ and $y$ be multiplied:

$$\left\langle e^{-q/\alpha}\right\rangle=\exp\left[-\sqrt{2q}\left(\frac1{s_L}+\frac1{s_R}\right)\right].$$

This is the transform belonging to the inverse square of one Gaussian whose standard deviation $s$ obeys $1/s=1/s_L+1/s_R$. A Laplace transform fixes the distribution of a positive variable, so $\alpha$ is the square of such a Gaussian. It is again Porter-Thomas distributed, now with mean

$$a=s^2=\frac{g_Lg_R}{(\sqrt{g_L}+\sqrt{g_R})^2}.$$

Equal leads return $g/4$. If $g_R\ll g_L$, then $a\to g_R$: the weaker barrier is the bottleneck, and the peak height follows its width. The limit is approached slowly: for $g_R=g_L/100$ the mean is still only $0.83\,g_R$. Direct integration over the two Gaussians gives the probability of exceeding the mean as 0.31731, both for equal mean widths and for mean widths in the ratio 4 to 1, in agreement with $1-\operatorname{erf}\sqrt{1/2}$.

Independence is a different matter. Let $x$ and $y$ have unit variance and correlation $\rho=\langle xy\rangle$. The combinations $(x+y)/\sqrt2=R\cos\varphi$ and $(x-y)/\sqrt2=R\sin\varphi$ are independent, with variances $1+\rho$ and $1-\rho$. Since $xy=\tfrac12R^2\cos2\varphi$ and $x^2+y^2=R^2$, one has $\alpha=\tfrac14R^2\cos^2t$ with $t=2\varphi$. The joint density of $R$ and $\varphi$ is

$$\frac{R}{2\pi\sqrt{1-\rho^2}}\,e^{-\kappa R^2/2},\qquad
\kappa=\frac{1-\rho\cos t}{1-\rho^2}.$$

The radial integrals are $\int_0^\infty R^3e^{-\kappa R^2/2}dR=2/\kappa^2$ and $\int_0^\infty R^5e^{-\kappa R^2/2}dR=8/\kappa^3$. With an overbar for the average over a uniform angle $t$,

$$\langle\alpha\rangle=\frac{(1-\rho^2)^{3/2}}2\;\overline{\frac{\cos^2t}{(1-\rho\cos t)^2}},\qquad
\langle\alpha^2\rangle=\frac{(1-\rho^2)^{5/2}}2\;\overline{\frac{\cos^4t}{(1-\rho\cos t)^3}} .$$

Expand to second order in $\rho$, using $\overline{\cos^2t}=1/2$, $\overline{\cos^4t}=3/8$ and $\overline{\cos^6t}=5/16$; odd powers average to zero. The results are

$$\langle\alpha\rangle\simeq\frac14\left(1+\frac34\rho^2\right),\quad
\langle\alpha^2\rangle\simeq\frac3{16}\left(1+\frac52\rho^2\right),\quad
\frac{\langle\alpha^2\rangle}{\langle\alpha\rangle^2}\simeq3(1+\rho^2).$$

A Porter-Thomas law requires the value 3, so weak correlation breaks it, though only at second order. At $\rho=0.5$ the ratio computed without expansion is 3.45. At full correlation, $y=\pm x$, one has $\alpha=x^2/2$ and the law returns with a larger mean.

Time-reversal symmetry is needed because it makes the amplitudes real. If a magnetic field breaks it fully, each amplitude has independent real and imaginary Gaussian parts, and each width has the exponential density $e^{-\Gamma_c/g}/g$, where $c$ labels the lead. For equal leads write $\Gamma_L=Sv$ and $\Gamma_R=S(1-v)$. The area element is $S\,dS\,dv$, so the joint density becomes $Se^{-S/g}/g^2$: $v$ is uniform on $[0,1]$ and independent of $S$. With $\alpha=Sv(1-v)$, $\langle S\rangle=2g$ and $\langle S^2\rangle=6g^2$,

$$\langle\alpha\rangle=2g\cdot\frac16=\frac g3,\qquad
\langle\alpha^2\rangle=6g^2\cdot\frac1{30}=\frac{g^2}5 .$$

The ratio $\langle\alpha^2\rangle/\langle\alpha\rangle^2$ is $9/5$ instead of 3. At fixed $g$, $T$ and prefactor $C_d$ the mean peak is higher by a factor $4/3$, and the relative fluctuations are smaller. Sampled complex Hermitian matrices of size 40 give a mean $\alpha/g$ of 0.327. Their cumulative distribution differs by up to 0.21 from a Porter-Thomas law of mean $g/3$.

For numbers, take a gate-defined GaAs dot with rough typical parameters: diameter 250 nm, effective mass 0.067, sheet density $3\times10^{11}$ cm$^{-2}$, temperature 0.1 K and mean width $g=0.5$ µeV for each lead. The two-dimensional density of states per spin for effective mass $m$ and area $\mathcal A$ is $m\mathcal A/2\pi$, so the orbital spacing is $\Delta=2\pi/(m\mathcal A)\simeq146$ µeV. The thermal energy is 8.62 µeV. Hence $T/\Delta\simeq0.06$ and $2g/T\simeq0.12$, which places the dot in the assumed regime. The mean of $\alpha$ is $0.5/4=0.125$ µeV. For a spin pair, the mean peak height in units of $e^2/h$ is

$$2\pi C_2\,\frac{a}{T}=2\pi\times0.343\times\frac{0.125}{8.62}\simeq0.031,$$

or about 1.2 µS. In the single-level law the median is 0.455 of the mean, about $0.014\,e^2/h$. About 25% of the peaks lie below one tenth of the mean, and about 8% exceed three times the mean. If one barrier is weakened to a mean width of 0.125 µeV while the other is held fixed, the mean of $\alpha$ becomes

$$\frac{0.5\times0.125}{(\sqrt{0.5}+\sqrt{0.125})^2}\simeq0.056\ \text{µeV},$$

and the mean height falls to $0.014\,e^2/h$. The relative distribution stays the same.

The finite level width also affects the height. For the Breit-Wigner resonance, used here as a nondegenerate proxy for the spin pair, it lowers the peak, and the fractional loss is

$$\int d\epsilon\,\frac{\Gamma/2\pi}{\epsilon^2+\Gamma^2/4}\tanh^2\frac{\epsilon}{2T}
<\frac{\Gamma}{2\pi}\int\frac{d\epsilon}{\epsilon^2}\tanh^2\frac{\epsilon}{2T},$$

because $-4T\,\partial f/\partial\epsilon=1-\tanh^2(\epsilon/2T)$. The right side is proportional to $\Gamma/T$ and gives the leading behaviour for small $\Gamma/T$. With both widths at their mean, the loss is 3.1%. In the ensemble mean, high peaks count more and have larger widths: the weighted width is $\langle\alpha\Gamma\rangle/\langle\alpha\rangle=\langle\Gamma_L\Gamma_R\rangle/a=4g$, twice the mean total width $2g$. Leading order thus predicts a doubled loss. That linear estimate is 6.3%. Integrating the full loss over the distribution of widths gives 5.8% for independent Gaussian amplitudes and 5.6% for vectors of size 40; the value sampled with the matrices of size 40 is 5.4%, the remaining difference being sampling noise.

A real dot of this kind breaks the other assumptions to varying degrees. The spacing between neighbouring levels fluctuates; with the Wigner surmise, whose cumulative distribution is $1-e^{-\pi\sigma^2/4}$ for a spacing $\sigma\Delta$, a given neighbour lies within $4T$ with probability 4.3%. Such peaks can carry current through more than one orbital. Each peak has a neighbour on either side, and a weak peak can also be changed by a strong neighbour beyond $4T$, so 4.3% is not a bound on the share of altered peaks. Rate equations without relaxation for five spin-degenerate orbitals with GOE spacings indicate the size of the effect: about one peak in ten changes by more than 10%, the mean rises by about 2%, the median moves to about 0.47 of the mean, and the share below one tenth of the mean falls by one to two percentage points. An isolated conducting disc of this diameter, embedded in a medium of relative permittivity 12.9, has a charging energy near 1.4 meV. Nearby gates reduce it, but the estimate leaves a wide margin over the thermal energy. Correlation between the leads can be gauged from random plane waves: at the Fermi wave number $k_F$ and a lead distance $\ell$ equal to the diameter, $k_F\ell\simeq34$ and the correlation is at most $\sqrt{2/(\pi k_F\ell)}\simeq0.14$ in magnitude. At that bound the mean height rises by 1.4% and the ratio $\langle\alpha^2\rangle/\langle\alpha\rangle^2$ becomes 3.05. This is a bulk estimate. Tunnelling through a hard wall samples the normal derivative of the orbital instead; for point-like leads facing each other across the dot this raises the bound in two steps. Derivatives along the line joining the points weight the waves travelling along it, which doubles the envelope. Reflection at the two walls then supplies four paths of length $\ell$ for the cross term but only doubles each variance, which doubles the envelope again. The correlation oscillates in sign with $k_F\ell$ and can reach about four times the bulk bound, near 0.54. At that value the mean height rises by about 23% and the ratio is about 3.5, so in this geometry the independence of the two leads can fail appreciably. Residual exchange, spin-orbit coupling and Kondo correlations are left out and not sized. At 4.2 K the thermal energy would be about 2.5 level spacings, many orbitals would contribute to each peak, and the single-level law would no longer apply. The numerical output lists the inputs and results.

## Calculated quantities

```
C from rate equations, nondegenerate: 0.25
C from rate equations, first electron of pair: 0.34315
C from rate equations, second electron of pair: 0.34315
P(alpha > mean), equal leads, quadrature: 0.31731
P(alpha > mean), mean widths 1 and 0.25, quadrature: 0.31731
GOE matrix size: 40
GOE matrices sampled: 4000
GOE mean alpha / mean width, sampled: 0.25071
GOE largest CDF gap from Porter-Thomas: 0.02373
3x3 GOE: CDF gap of sqrt(alpha) from uniform law: 0.0052866
Complex case: mean alpha / mean width, sampled: 0.32686
Complex case: CDF gap from Porter-Thomas: 0.20926
<alpha^2>/<alpha>^2, rho = 0: 3
<alpha^2>/<alpha>^2, rho = 0.5: 3.4516
Dot diameter: 250 nm
Effective mass: 0.067 electron masses
Sheet density: 3e+11 cm^-2
Relative permittivity: 12.9
Temperature: 0.1 K
Mean width per lead: 0.5 micro-eV
Electrons in dot: 147.26
Thermal energy: 8.6173 micro-eV
Mean orbital spacing: 145.58 micro-eV
Charging energy, isolated disc: 1402.7 micro-eV
Mean alpha: 0.125 micro-eV
Mean peak height, spin pair: 0.031275 e^2/h
Mean peak height, converted: 1.2116 microsiemens
Median / mean peak height: 0.45494
Median peak height: 0.014228 e^2/h
Fraction of peaks below 0.1 mean: 0.24817
Fraction of peaks above 3 means: 0.083265
Unequal leads: weaker mean width: 0.125 micro-eV
Unequal leads: mean alpha: 0.055556 micro-eV
Unequal leads: mean peak height: 0.0139 e^2/h
Broadening loss, both widths at mean: 3.067 %
Broadening loss of ensemble mean: 5.4189 %
Chance that a given neighbour lies within 4 kT: 0.043078
Thermal / charging energy: 0.0061433
Fermi wave number times lead distance: 34.323
Lead correlation, plane-wave envelope: 0.13619
Mean height change at that correlation: 1.3954 %
<alpha^2>/<alpha>^2 at that correlation: 3.0536
Thermal energy / spacing at 4.2 K: 2.4862
```
